QUESTION: How do the Fano effect and a β different from 2 come out of the same two matrix elements in ns ionisation?

Circular light ejects electrons from an unpolarised ns level, and the electrons come out spin-polarised. The degree of polarisation is written P = (2x + 1)/(x² + 2) with x = (2R₃ + R₁)/(R₃ − R₁), where R₁ and R₃ are the radial dipole integrals to p₁/₂ and p₃/₂. For linear light, the asymmetry parameter β contains the same R₁ and R₃ and also the cosine of a phase difference Δ. How are both derived from one amplitude, what becomes of P when Δ is not zero, and what are the limits of P and β? I would like to apply this to 6s detachment from Au⁻ with a weak spin–orbit effect in the continuum.

ANSWER

Both results follow from a 2×2 spin matrix with two complex coefficients. A phase difference makes x complex, and P becomes (2 Re x + 1)/(|x|² + 2).

1. Premises and conventions

(a) The light acts in first order through the electric dipole operator ε·r, with ε the unit polarisation vector.

(b) Each electron moves in a central potential with spin–orbit coupling and is described by a two-component spinor. The orbitals of the other electrons are frozen.

(c) Au⁻ is modelled as a filled 6s² subshell outside closed subshells. Detachment removes one 6s electron and leaves the other in place.

(d) The p waves with j = 1/2 and j = 3/2 have real radial functions u₁(r) and u₃(r), which tend to the same constant times sin(kr − π/2 + δ_j). A Coulomb phase, if the core is charged, is common to both and drops out. The index 1 or 3 stands for 2j. Then

R_j = ∫ u_j(r) r u_ns(r) dr,  a_j = R_j exp(iδ_j),  Δ = δ₃ − δ₁.

Adding π to δ_j reverses the sign of u_j and of R_j, so a_j is free of that ambiguity. Without spin–orbit coupling in the continuum, u₁ = u₃, hence R₁ = R₃ and Δ = 0.

(e) P is the spin polarisation of all emitted electrons, summed over direction, along the direction z of the photon's angular momentum. β is defined for linear light by an angular distribution proportional to 1 + β P₂(cos θ), with P₂ the Legendre polynomial and θ the angle between ε and the electron's direction k̂.

2. The amplitude as a spin matrix

The ns orbital is isotropic, so ε·r turns it into a function with angular part ε·r̂, which has l = 1. The detected state is a plane wave with spin μ plus incoming spherical waves. Its p part is a constant times

Σ_j exp(−iδ_j) [u_j(r)/r] Σ_M Φ_jM(r̂) Φ_jM†(k̂) χ_μ,

where Φ_jM are the l = 1 spinor harmonics. In the matrix element this state is conjugated, which gives exp(+iδ_j). The sum over M is then the projector Π_j onto total angular momentum j. Up to a common factor, the amplitude from initial spin m to final spin μ is χ_μ† F χ_m, with

F χ_m = [(a₃ Π₃ + a₁ Π₁)(ε·r̂) χ_m] taken at r̂ = k̂.

For l = 1, with L in units of ħ, L·σ = j(j+1) − 2 − 3/4. This equals 1 for j = 3/2 and −2 for j = 1/2. The projectors are therefore

Π₃ = (2 + L·σ)/3,  Π₁ = (1 − L·σ)/3.

Inserting them gives

a₃ Π₃ + a₁ Π₁ = (S + D L·σ)/3,  S = 2a₃ + a₁,  D = a₃ − a₁.

Since L = −i r×∇, we have L(ε·r̂) = −i r̂×ε = i ε×r̂. Hence

F = (1/3)[S ε·k̂ + i D σ·(ε×k̂)].  (1)

The S term keeps the spin state. The D term acts on it and vanishes when a₁ = a₃.

3. Why the two initial spins add as intensities

If the electron with spin m leaves the 6s² pair, the remaining 6s electron has spin −m. The two residual states are orthogonal, so their contributions do not interfere. The intensity is the sum over m, which is tr(FF†). For an unpolarised atom with one ns electron, the average over m gives half of this, with the same P and β.

4. Linear light: σ and β

The Pauli matrices are traceless, so the cross terms between S and D vanish in the trace. For any complex vector v, tr[(σ·v)(σ·v)†] = 2 v·v*. With ε real, |ε·k̂|² = cos²θ and |ε×k̂|² = sin²θ, and

tr(FF†) = (2/9)(|S|² cos²θ + |D|² sin²θ).  (2)

Now use cos²θ = (1 + 2P₂)/3 and sin²θ = (2 − 2P₂)/3:

tr(FF†) = (2/27)[|S|² + 2|D|² + 2(|S|² − |D|²) P₂(cos θ)].

The squares are

|S|² = 4R₃² + R₁² + 4R₁R₃ cos Δ,
|D|² = R₃² + R₁² − 2R₁R₃ cos Δ.

The interference terms cancel in |S|² + 2|D|² = 3(R₁² + 2R₃²), while |S|² − |D|² = 3(R₃² + 2R₁R₃ cos Δ). The P₂ term integrates to zero over the sphere, so at fixed photon energy

σ ∝ R₁² + 2R₃²,  (3)

β = 2(|S|² − |D|²)/(|S|² + 2|D|²) = (2R₃² + 4R₁R₃ cos Δ)/(R₁² + 2R₃²).  (4)

5. Circular light: P

Take ε = (1, i, 0)/√2, which adds one unit of angular momentum along z. Let θ and φ now be the polar angles of k̂ about z. Then

ε·k̂ = sin θ exp(iφ)/√2,
i ε×k̂ = (−cos θ, −i cos θ, sin θ exp(iφ))/√2.

Put these into (1). With rows for the final spin (up, down) and columns for the initial spin,

F = 1/(3√2) × [ (S + D) sin θ exp(iφ) , −2D cos θ ; 0 , (S − D) sin θ exp(iφ) ],  (5)

where the semicolon separates the rows. The upper right element is the spin flip from down to up. The flip from up to down is absent: an initial spin up and the photon's unit give M = 3/2, which with final spin down would need m_l = 2, and a p wave has no such component.

Square the elements, add each row, and integrate over the sphere with ∫sin²θ dΩ = 8π/3 and ∫cos²θ dΩ = 4π/3:

N(up) = (4π/27)(|S + D|² + 2|D|²),
N(down) = (4π/27)|S − D|².

The difference of the brackets is 4 Re(S D*) + 2|D|², and their sum is 2|S|² + 4|D|². For D ≠ 0, divide both by 2|D|² and define x = S/D:

P = [N(up) − N(down)]/[N(up) + N(down)] = (2 Re x + 1)/(|x|² + 2),  x = (2a₃ + a₁)/(a₃ − a₁).  (6)

For Δ = 0 the common phase cancels and x = (2R₃ + R₁)/(R₃ − R₁) is real, which gives the formula in the question. For any Δ, multiplying out S D* and |D|² gives

P = (5R₃² − R₁² − 4R₁R₃ cos Δ)/[3(R₁² + 2R₃²)].  (7)

This form also covers D = 0, where P = 0.

6. Limits

In terms of x, equation (4) reads β = 2(|x|² − 1)/(|x|² + 2). Completing squares in (6) and rearranging β gives

1 − P = |x − 1|²/(|x|² + 2),
P + 1/2 = |x + 2|²/[2(|x|² + 2)],
β + 1 = 3|x|²/(|x|² + 2),
2 − β = 6/(|x|² + 2).

All four right-hand sides are non-negative. Therefore −1/2 ≤ P ≤ 1 and −1 ≤ β ≤ 2, also for complex x. The bounds are reached as follows:

• P = 1 at x = 1, that is a₃ = −2a₁.
• P = −1/2 at x = −2, that is a₁ = 4a₃.
• β = −1 at x = 0, that is a₁ = −2a₃. The spin-conserving term S then vanishes, and P = 1/2.
• β = 2 at D = 0, where |x| goes to infinity.

7. Weak effect

Let ρ = R₃/R₁. Dividing (7) and 2 − β = 6|D|²/(|S|² + 2|D|²) through by R₁² gives

P = [(5ρ + 1)(ρ − 1) + 4ρ(1 − cos Δ)]/[3(1 + 2ρ²)],  (8)

2 − β = 2[(ρ − 1)² + 2ρ(1 − cos Δ)]/(1 + 2ρ²).  (9)

Set ρ = 1 + η and treat η and Δ as small quantities of the same order. The leading terms are

P ≈ 2η/3,  2 − β ≈ (2/3)(η² + Δ²).

The polarisation is of first order in the difference of the radial integrals, while the change of β is of second order. The reason is visible in (6): P contains the interference of S with D, which the spin trace removes from (2).

8. Numerical illustration: a model of Au⁻ 6s detachment

At one fixed photon energy above threshold, take the assumed values ρ = R₃/R₁ = 1.06 and Δ = 0.04 rad. They define a weak-effect model of the 6s² anion, and the results below belong to that model.

First the two combinations in (9):

(ρ − 1)² + 2ρ(1 − cos Δ) = 0.00530,
1 + 2ρ² = 3.25.

The parameter x has real part 35.5 and modulus 42.9. From (6) or (8),

P = 0.0392,

compared with 2η/3 = 0.0400 from the leading term. Circular light thus gives 52.0 % of the electrons with spin up and 48.0 % with spin down.

From (9), for linear light,

2 − β = 0.00326,  β = 1.9967.

By (2), the intensity perpendicular to ε divided by that along ε is |D|²/|S|² = 1/|x|² = 5.44 × 10⁻⁴.

In this model P is more than ten times as large as 2 − β. The same small difference between the p₁/₂ and p₃/₂ amplitudes therefore shows up more strongly in the spin polarisation under circular light than in the value of β under linear light.